# The pH of Minimum Alumina Solubility in a Two-Species Model

Alumina dissolves in acid as the trication $\mathrm{Al^{3+}}$ and in alkali as tetrahydroxoaluminate, $\mathrm{Al(OH)_4^-}$. Suppose that these are the only dissolved forms of aluminium. Two scaling arguments then fix the form of the pH of least solubility before any minimum is calculated. Let $h$ be the hydrogen-ion activity, so that $\mathrm{pH}=-\log_{10}h$, and let $c_3$ and $c_4$ be the concentrations of $\mathrm{Al^{3+}}$ and $\mathrm{Al(OH)_4^-}$. The two ions are connected by the hydrolysis reaction

$$\mathrm{Al^{3+}+4H_2O\rightleftharpoons Al(OH)_4^-+4H^+},\qquad B=\frac{c_4h^4}{c_3}.$$

First, replace the solid by a less stable form. At a given $h$ the ratio $c_4/c_3=B/h^4$ is unchanged, because the solid does not appear in this reaction. Both concentrations therefore grow by the same factor. That factor is set by the change in the solid's chemical potential, which does not depend on pH, so it is the same at every $h$. The solubility curve is multiplied by a constant and its minimum stays where it was, so the activity $h_*$ at the minimum can depend on $B$ alone.

Second, change the reference concentration used for hydrogen ions, so that every $h$ becomes $\lambda h$. The definition of $B$ shows that $B$ becomes $\lambda^4B$. The physical solution at the minimum is still the same one, so $h_*$ must become $\lambda h_*$. A function of $B$ that is multiplied by $\lambda$ when $B$ is multiplied by $\lambda^4$ is proportional to $B^{1/4}$:

$$h_*=\alpha B^{1/4},\qquad \left.\frac{c_4}{c_3}\right|_*=\frac{B}{h_*^4}=\frac{1}{\alpha^4}.$$

The ratio of the two ions at the minimum is thus a pure number, the same for every value of the equilibrium constants. What remains is to show that this number is 3.

The assumptions are as follows. Solid alumina is present in excess and in equilibrium with the solution. The pH is imposed from outside, for instance by a buffer that does not bind aluminium. Temperature is fixed, the solid and the water have unit activity, and the solution is ideal. Concentrations are divided by 1 mol/L wherever they enter an equilibrium constant.

The dissolution reactions, balanced in aluminium, oxygen, hydrogen and charge, are

$$\tfrac12\mathrm{Al_2O_3}+3\mathrm{H^+}\rightleftharpoons\mathrm{Al^{3+}}+\tfrac32\mathrm{H_2O},$$

$$\tfrac12\mathrm{Al_2O_3}+\tfrac52\mathrm{H_2O}\rightleftharpoons\mathrm{Al(OH)_4^-}+\mathrm{H^+}.$$

The second is the sum of the first and the hydrolysis reaction. Forming the trication consumes three protons, and hydrolysing it releases four, which leaves a net release of one.

At equilibrium the chemical potentials on the two sides of a reaction are equal. For the first reaction,

$$\tfrac12\mu_{\rm solid}+3\left(\mu_{\rm H}^\circ+RT\ln h\right)
=\mu_{\rm Al}^\circ+RT\ln c_3+\tfrac32\mu_{\rm water}.$$

Here $R$ is the gas constant and $T$ the absolute temperature. Collecting the logarithms on one side gives

$$RT\ln\frac{c_3}{h^3}
=\tfrac12\mu_{\rm solid}+3\mu_{\rm H}^\circ-\mu_{\rm Al}^\circ-\tfrac32\mu_{\rm water}
\equiv RT\ln K.$$

The right-hand side does not depend on pH, so $K$ is a constant and $c_3=Kh^3$. The definition of $B$ then gives $c_4=Bc_3/h^4$. The two laws are

$$c_3=Kh^3,\qquad c_4=\frac{KB}{h}.$$

On a plot of $\log_{10}c$ against pH these are straight lines with slopes $-3$ and $+1$. The total dissolved aluminium, which is the solubility meant here, is

$$S=c_3+c_4=Kh^3+\frac{KB}{h}.$$

It is convenient to differentiate with respect to $x=\ln h$. Since $x$ is a monotonic function of $h$, this does not move the minimum. With $h=e^x$, the first term is $Ke^{3x}$ and the second is $KBe^{-x}$, so that

$$\frac{dS}{dx}=3Ke^{3x}-KBe^{-x}=3c_3-c_4.$$

At a stationary point this vanishes, and therefore

$$c_4=3c_3,\qquad [\mathrm{Al^{3+}}]:[\mathrm{Al(OH)_4^-}]=1:3.$$

The second derivative is

$$\frac{d^2S}{dx^2}=9c_3+c_4>0.$$

It is positive at every pH, so the stationary point is a minimum and there is no other. Inserting the two laws into $c_4=3c_3$ gives

$$\frac{KB}{h_*}=3Kh_*^3\quad\Longrightarrow\quad h_*^4=\frac B3 .$$

The constant $K$ has cancelled, as the first scaling argument required, and $\alpha=3^{-1/4}$. Taking $-\tfrac14\log_{10}$ of both sides yields

$$\boxed{\mathrm{pH}_*=\frac{\log_{10}3-\log_{10}B}{4}}$$

The least solubility follows from $S_*=c_3+3c_3=4c_3$:

$$S_*=4Kh_*^3=4K\left(\frac B3\right)^{3/4}.$$

The same result can be reached without calculus. The combination $c_3c_4^3=(Kh^3)(KB/h)^3=K^4B^3$ does not contain $h$. Write $S$ as a sum of four positive terms, $c_3+\tfrac{c_4}{3}+\tfrac{c_4}{3}+\tfrac{c_4}{3}$. Their product is $c_3c_4^3/27$, which is fixed. A sum of positive terms with a fixed product is least when the terms are equal, hence $c_3=c_4/3$. The factor three enters because one ion responds to pH three times as steeply as the other, and the less responsive ion must be three times as abundant for the two changes to cancel.

This cancellation has a meaning in terms of charge. Consider any mononuclear hydroxo species $\mathrm{Al(OH)}_n$ with charge $z=3-n$, formed by

$$\tfrac12\mathrm{Al_2O_3}+a\mathrm{H^+}+b\mathrm{H_2O}\rightleftharpoons\mathrm{Al(OH)}_n^{z}.$$

The oxygen balance is $\tfrac32+b=n$ and the hydrogen balance is $a+2b=n$. Eliminating $b$ gives $a=n-2(n-\tfrac32)=3-n=z$. The number of protons consumed equals the charge of the ion, so its concentration varies as $h^z$. If $c_z$ is the concentration of the species with charge $z$, then

$$\frac{dS}{dx}=\sum_z z\,c_z .$$

For such species the solubility is least where the mean charge of the dissolved aluminium is zero. With two species, one ion of charge $+3$ is balanced by three ions of charge $-1$. The charge of the solution as a whole is a separate matter: it is zero at every pH, because the buffer and other ions make up the difference.

The shape of the curve around the minimum follows from $u=\ln10\,(\mathrm{pH}-\mathrm{pH}_*)$, for which $h=h_*e^{-u}$. The trication starts from $S_*/4$ and varies as $h^3$, while tetrahydroxoaluminate starts from $3S_*/4$ and varies as $h^{-1}$. Hence

$$\frac{S}{S_*}=\frac{e^{-3u}+3e^{u}}{4}.$$

For small $u$, the linear terms $-3u$ and $+3u$ cancel. The quadratic terms are $\tfrac92u^2$ and $\tfrac32u^2$, so

$$\frac S{S_*}\approx1+\frac14\left(\frac92+\frac32\right)u^2=1+\frac32u^2 .$$

Far from the minimum one exponential dominates. On the acid side $S$ approaches $Kh^3$ and changes a thousandfold per pH unit; on the alkaline side it approaches $KB/h$ and changes tenfold. One unit below the minimum the solubility has risen by the factor $(10^3+3\times10^{-1})/4=250.1$. One unit above, the factor is $(10^{-3}+3\times10)/4=7.50$.

The minimum is not the point where the two concentration lines cross. Setting $c_3=c_4$ gives $h^4=B$, or $\mathrm{pH}=-\tfrac14\log_{10}B$, which lies $\tfrac14\log_{10}3\approx0.12$ below $\mathrm{pH}_*$. At the crossing $e^u=3^{-1/4}$, so $e^{-3u}=3^{3/4}$ and $3e^u=3^{3/4}$. The solubility there is $3^{3/4}/2=1.14$ times the minimum value.

For a worked example, take an alumina film on one face of a 300 mm wafer, exposed to 10 L of buffered bath at 25 °C. The constants are round and rough, in the regime of a poorly crystalline aluminium hydroxide: $\log_{10}K=9.0$ and $\log_{10}B=-23.0$. This value of $K$ is assigned to the film for illustration. $\mathrm{Al(OH)_3}$ also consumes three protons per trication, so the laws keep their form, but a real alumina film has its own value of $K$. The formula gives

$$\mathrm{pH}_*=\frac{0.477+23.0}{4}=5.87.$$

The concentration of the trication is $10^{9.0-3(5.869)}$, or $2.47\times10^{-9}$ mol/L. That of tetrahydroxoaluminate is $10^{9.0-23.0+5.869}$, or $7.40\times10^{-9}$ mol/L. Their ratio is 1:3 and their sum is $S_*=9.87\times10^{-9}$ mol/L. A numerical search with the same two constants, which found the dissolved amounts by minimizing the Gibbs energy at each pH, placed the minimum at pH 5.869 with a ratio of 3.00. The full set of values is in the numerical output.

The amount of film that saturates the bath follows from a mass balance. With bath volume $V$, molar mass $M=101.96$ g/mol of $\mathrm{Al_2O_3}$, rough film density $\rho=3.0$ g/cm³ and wafer area $A=706.9$ cm², the thickness lost is

$$d=\frac{SVM}{2\rho A}.$$

The factor 2 is present because one formula unit of alumina supplies two aluminium ions. At the minimum,

$$d=\frac{(9.87\times10^{-9})(10)(101.96)}{2(3.0)(706.9)}\ \mathrm{cm}
=2.37\times10^{-9}\ \mathrm{cm}=0.024\ \mathrm{nm}.$$

This is an average over the face, much less than one atomic layer.

That figure belongs to the two-species model, and the model's chief assumption fails near the minimum. Aluminium also forms $\mathrm{AlOH^{2+}}$, $\mathrm{Al(OH)_2^+}$ and dissolved neutral $\mathrm{Al(OH)_3}$. Let $\beta_n$ be the constant for forming the species with $n$ hydroxides from $\mathrm{Al^{3+}}$ and water, with release of $n$ protons. Its concentration is then $K\beta_nh^{3-n}$. With the rough values $\log_{10}\beta_n=-5.0$, $-10.0$ and $-17.0$ for $n=1,2,3$, the three concentrations at pH 5.87 are $1.83\times10^{-8}$, $1.35\times10^{-7}$ and $1.00\times10^{-8}$ mol/L. Each exceeds both of the species that were retained. The total is $1.73\times10^{-7}$ mol/L, or 17.6 times the two-species value.

Nor is pH 5.87 the minimum of this fuller model. The positive ions outweigh the negative one there, so the mean charge is positive and the solubility still falls as the pH rises. The minimum lies at pH 6.51, which is 0.64 higher. Over that interval $\mathrm{Al(OH)_2^+}$ falls by the factor $10^{0.644}=4.4$, to about $3.1\times10^{-8}$ mol/L, and $\mathrm{Al(OH)_4^-}$ rises by the same factor, to about $3.3\times10^{-8}$ mol/L. These two nearly balance in charge, and the small remainder is supplied mainly by $\mathrm{AlOH^{2+}}$. The total is $7.4\times10^{-8}$ mol/L, and the ratio of tetrahydroxoaluminate to trication is about 1100. The zero-charge rule survives the added species, but the ratio 1:3 does not.

The two-species description is much better on the flanks. With the same constants, the two ions make up 90 % of the mononuclear aluminium at pH 4 and 99.9 % at pH 9. It would also serve at the minimum for a metal whose intermediate species were weak enough, that is, if $\beta_n/h_*^n\ll1$ for $n=1,2,3$. For the present constants these ratios to the trication are about 7, 55 and 4.

Set beside a real wet-etch step, in which alumina may be the layer to be removed or the layer to be kept, the example has a realistic wafer size and a plausible film density. Its value of $K$ is less certain: it depends on how well ordered the solid is, and it may differ by powers of ten between films. As long as ions holding several aluminium atoms are negligible, this changes $S$ and $d$ in proportion but leaves $\mathrm{pH}_*$ alone. The neglect of intermediate species matters most for a bath held near the two-species minimum. For the constants used here, including them moves the minimum from pH 5.87 to 6.51 and the saturating film loss at the minimum from 0.024 to 0.18 nm. Both losses are equilibrium limits for a closed 10 L bath. They hold only if no other aluminium solid forms. Alumina in water can turn into a less soluble hydroxide, and if that precipitates, it can hold the bath below saturation with the film, which then goes on dissolving. Nor do these limits say how fast a film dissolves, so a low solubility does not by itself give an etch rate or a selectivity.

Other neglected effects can be followed within the two-species model, one at a time, but the sizes found belong to that model. With all five mononuclear species and the constants above, the shifts given below for ionic strength and fluoride both fall to less than 0.02, because the minimum is then set mainly by $\mathrm{Al(OH)_2^+}$ and $\mathrm{Al(OH)_4^-}$. The Davies equation gives these two ions the same activity coefficient, and little trication is left for fluoride to bind. In a medium of fixed ionic strength, activities replace concentrations in the equilibrium laws. If $\gamma_3$ and $\gamma_4$ are the activity coefficients of the two ions, then $c_3=Kh^3/\gamma_3$ and $c_4=KB/(\gamma_4h)$. The powers of $h$ are unchanged, so $c_4=3c_3$ still holds for the concentrations, but now

$$h_*^4=\frac{B\gamma_3}{3\gamma_4},\qquad
\Delta\mathrm{pH}_*=-\frac14\log_{10}\frac{\gamma_3}{\gamma_4}.$$

At an ionic strength of 0.1 mol/L, the Davies equation estimates $\gamma_3=0.109$ and $\gamma_4=0.782$. The shift is $+0.21$, to pH 6.08. If the ionic strength changed as the pH was adjusted, the coefficients would have to be differentiated too, and the ratio would in general depart from 1:3.

Temperature acts through $B$. For a constant reaction enthalpy $\Delta H$, the van 't Hoff equation gives

$$\log_{10}B(T_2)=\log_{10}B(T_1)+\frac{\Delta H}{R\ln10}\left(\frac1{T_1}-\frac1{T_2}\right).$$

With a rough $\Delta H=180$ kJ/mol, heating from 25 to 60 °C raises $\log_{10}B$ from $-23.0$ to $-19.7$. The minimum moves down by 0.83, to pH 5.04. In this model a pH chosen for least solubility at room temperature is therefore not the right choice for a hot bath.

In the two-species model, a ligand that binds the trication also shifts the minimum. Let free fluoride be held at $10^{-6}$ mol/L and count the first complex, $\mathrm{AlF^{2+}}$, with a rough formation constant of $10^{7}$. Its concentration is then 10 times that of $\mathrm{Al^{3+}}$ at every pH, so it too varies as $h^3$. The minimum condition becomes $c_4=3(c_3+10c_3)=33c_3$, and the pH rises by $\tfrac14\log_{10}11=0.26$, to 6.13. The complex has charge $+2$ but takes three protons to form from the solid and free fluoride. For species with one aluminium atom, it is the proton count and not the charge that governs the minimum. The zero-charge rule holds for the mononuclear hydroxo species because for them the two numbers agree.

Finally, aluminium can gather into the polynuclear ion $\mathrm{Al_{13}O_4(OH)_{24}^{7+}}$. Its concentration varies as $c_3^{13}$, and hence as $K^{13}$ at fixed pH, whereas $S_*$ varies as $K$. With a rough constant of $10^{-98.7}$ for the reaction $\mathrm{13Al^{3+}+28H_2O\rightleftharpoons Al_{13}O_4(OH)_{24}^{7+}+32H^+}$, it holds about $10^{-21.7}$ mol/L of aluminium at pH 5.87 in the example, which is negligible beside $10^{-8.0}$. The gap of 13.7 decades closes at 12 decades per decade of $K$, so the two become equal when $\log_{10}K$ reaches about 10.1. For a solid more soluble than that, the polynuclear ion would at equilibrium hold more aluminium at this pH than the two retained ions together.

## Computed values

```
log10 K (input): 9.0
log10 B (input): -23.0
pH of minimum, formula: 5.869
pH of minimum, Gibbs search: 5.869
[Al(OH)4-]/[Al3+], Gibbs search: 3.00
pH of minimum, direct search: 5.869
[Al3+] at minimum: 2.467e-09 mol/L
[Al(OH)4-] at minimum: 7.401e-09 mol/L
Two-species minimum solubility: 9.868e-09 mol/L
Curvature/S at minimum, per (ln h)^2: 3.0000
Solubility factor 1 pH below minimum: 250.1
Solubility factor 1 pH above minimum: 7.50
pH of equal concentrations: 5.750
Solubility factor at equal conc.: 1.1398
Bath volume: 10.0 L
Wafer diameter: 300 mm
Wafer face area: 706.9 cm2
Film density (rough input): 3.0 g/cm3
Al2O3 molar mass: 101.96 g/mol
Saturating film loss, two species: 0.0237 nm
log10 hydrolysis constant, n=1 (input): -5.0
log10 hydrolysis constant, n=2 (input): -10.0
log10 hydrolysis constant, n=3 (input): -17.0
Al(OH)n, n=1, at two-species pH: 1.826e-08 mol/L
Al(OH)n, n=2, at two-species pH: 1.351e-07 mol/L
Al(OH)n, n=3, at two-species pH: 1.000e-08 mol/L
All-species S at two-species pH: 1.732e-07 mol/L
Ratio to two-species S: 17.6
Film loss there, all species: 0.416 nm
All-species pH of minimum: 6.513
All-species minimum solubility: 7.424e-08 mol/L
Film loss at that minimum: 0.178 nm
[Al(OH)4-]/[Al3+] at that minimum: 1132
Size of mean charge there: 4.1e-08
Two-species share at pH 4: 90.1 %
Two-species share at pH 9: 99.90 %
Ionic strength (input): 0.1 mol/L
Davies coefficient A (input): 0.509
Activity coefficient Al3+: 0.109
Activity coefficient Al(OH)4-: 0.782
pH of minimum at this strength: 6.083
Concentration ratio there: 3.000
Hydrolysis enthalpy (input): 180 kJ/mol
Hot bath temperature: 60 deg C
log10 B in hot bath: -19.69
pH of minimum in hot bath: 5.041
Free fluoride (input): 1.0e-06 mol/L
log10 AlF2+ constant (input): 7.0
[AlF2+]/[Al3+]: 10.0
pH of minimum with fluoride: 6.130
log10 Al13 constant (input): -98.7
log10 of Al held in Al13 (mol/L): -21.7
log10 K where Al13 equals two-species S: 10.14
```
